# Finding a copper line's cross-section from its resistance slope: test program

```python
"""
Result under test: a copper line of length L has conducting area
    A = L * (d rho_bulk/dT) / (dR/dT)
if its resistivity is a constant residual part plus a phonon part with
the bulk slope (Matthiessen's rule).
R: resistance; T: temperature; rho: resistivity; lambda: mean free path.
SI units are used internally. Material parameters are rough typical values.
The program also sizes departures from the rule and other neglected effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

MICROOHM_CM = 1e-8
NM = const.nano
NM2 = NM**2

# Given data and chosen resistance
length = 1e-6
bulk_slope = 0.0068 * MICROOHM_CM
resistance_slope = 0.068
resistance = 60.0
temperature = 300.0
rho_bulk = 1.7 * MICROOHM_CM

area = length * bulk_slope / resistance_slope
rho_line = resistance * area / length
rho_residual = rho_line - rho_bulk
false_area = rho_bulk * length / resistance
assert abs(area / NM2 - 1000.0) < 1e-6

# Bloch-Grueneisen phonon resistivity, scaled to the given slope at 300 K
debye_temperature = 320.0


def phonon_shape(temp):
    integral = quad(lambda x: x**5 / (np.expm1(x) * -np.expm1(-x)),
                    0.0, debye_temperature / temp)[0]
    return (temp / debye_temperature)**5 * integral


def shape_slope(temp, step=2.0):
    return (phonon_shape(temp + step) - phonon_shape(temp - step)) / (2 * step)


phonon_scale = bulk_slope / shape_slope(temperature)


def integrated_resistance(temp, area_start, area_end):
    """Sum a line whose area and residual resistivity vary with position."""
    phonon = phonon_scale * phonon_shape(temp)

    def resistance_density(fraction):
        local_area = area_start + (area_end - area_start) * fraction
        local_residual = rho_residual * np.sqrt(area / local_area)
        return (phonon + local_residual) / local_area
    return length * quad(resistance_density, 0.0, 1.0)[0]


def area_from_heating(area_start, area_end):
    step = 5.0
    slope = (integrated_resistance(temperature + step, area_start, area_end)
             - integrated_resistance(temperature - step, area_start, area_end)
             ) / (2 * step)
    return length * bulk_slope / slope


uniform_area = area_from_heating(area, area)
assert abs(uniform_area / area - 1) < 1e-3
taper_start, taper_end = 800 * NM2, 1250 * NM2
taper_inferred = area_from_heating(taper_start, taper_end)
taper_harmonic = (taper_end - taper_start) / np.log(taper_end / taper_start)
taper_mean = (taper_start + taper_end) / 2
assert abs(taper_inferred / taper_harmonic - 1) < 1e-3
assert taper_inferred < taper_mean

# Free-electron product rho*lambda for copper: four atoms per cubic cell
lattice_constant = 0.361 * NM
electron_density = 4 / lattice_constant**3
fermi_wavevector = (3 * np.pi**2 * electron_density)**(1 / 3)
rho_lambda = const.hbar * fermi_wavevector / (electron_density * const.e**2)
mean_free_path = rho_lambda / rho_bulk
width, height = 25 * NM, 40 * NM
assert abs(width * height / area - 1) < 1e-9

nodes, weights = np.polynomial.legendre.leggauss(80)


def wall_conductivity(path, wire_width, wire_height):
    """Conductivity/bulk for diffuse walls, averaged over chords."""
    section = wire_width * wire_height
    polar = (nodes + 1) * np.pi / 4
    polar_weight = weights * np.pi / 4
    corner = np.arctan2(wire_height, wire_width)
    total = 0.0
    for low, high in ((0.0, corner), (corner, np.pi / 2)):
        azimuth = low + (nodes + 1) * (high - low) / 2
        azimuth_weight = weights * (high - low) / 2
        for phi, phi_weight in zip(azimuth, azimuth_weight):
            chord = min(wire_width / np.cos(phi), wire_height / np.sin(phi))
            span = wire_width * np.sin(phi) + wire_height * np.cos(phi)
            ramp = span - section / chord
            flat = span - 2 * ramp
            projected_path = path * np.sin(polar)
            ratio = chord / projected_path
            lost = -np.expm1(-ratio)
            chord_sum = flat * lost + 2 * ramp * (1 - lost / ratio)
            integrand = (np.sin(polar) * np.cos(polar)**2
                         * projected_path * chord_sum)
            total += phi_weight * np.sum(polar_weight * integrand)
    return 1 - 6 * total / (np.pi * section)


def relative_slope(resistivity_ratio, scattering_parameter, step=0.01):
    """Derivative of size-affected resistivity with bulk resistivity."""
    upper = (1 + step) * resistivity_ratio(scattering_parameter / (1 + step))
    lower = (1 - step) * resistivity_ratio(scattering_parameter / (1 - step))
    return (upper - lower) / (2 * step)


def wall_ratio(path):
    return 1 / wall_conductivity(path, width, height)


wall_factor = wall_ratio(mean_free_path)
wall_slope = relative_slope(wall_ratio, mean_free_path)

# Direct random-path check of both the wall resistivity and its slope
rng = np.random.default_rng(7)
samples = 1000000
x = rng.random(samples) * width
y = rng.random(samples) * height
axis_cosine = rng.uniform(-1, 1, samples)
angle = rng.uniform(0, 2 * np.pi, samples)
sine = np.sqrt(1 - axis_cosine**2)
direction_x, direction_y = sine * np.cos(angle), sine * np.sin(angle)
distance_x = np.where(direction_x > 0, width - x, x) / np.abs(direction_x)
distance_y = np.where(direction_y > 0, height - y, y) / np.abs(direction_y)
wall_distance = np.minimum(distance_x, distance_y)


def random_wall_ratio(path):
    loss = 3 * np.mean(axis_cosine**2 * np.exp(-wall_distance / path))
    return 1 / (1 - loss)


random_factor = random_wall_ratio(mean_free_path)
random_slope = relative_slope(random_wall_ratio, mean_free_path)
# Tolerances allow for sampling noise from one million paths
assert abs(random_factor - wall_factor) < 0.01
assert abs(random_slope - wall_slope) < 0.015

wide_side = 2000 * NM


def wide_ratio(path):
    return 1 / wall_conductivity(path, wide_side, wide_side)


wide_increment = wide_ratio(mean_free_path) - 1
wide_law = 0.75 * mean_free_path / wide_side
assert abs(wide_increment / wide_law - 1) < 0.03
assert abs(relative_slope(wide_ratio, mean_free_path) - 1) < 1e-3


# Mayadas-Shatzkes grain-boundary resistivity ratio
def grain_ratio(alpha):
    return 1 / (3 * (1 / 3 - alpha / 2 + alpha**2
                     - alpha**3 * np.log1p(1 / alpha)))


def grain_ratio_integral(alpha):
    return 1 / (3 * quad(lambda c: c**3 / (c + alpha), 0, 1,
                         epsabs=1e-13, epsrel=1e-12)[0])


for alpha in (0.1, 0.5, 1.0, 3.0):
    assert abs(grain_ratio(alpha) / grain_ratio_integral(alpha) - 1) < 1e-8
slopes = [relative_slope(grain_ratio_integral, a)
          for a in (0.01, 0.1, 0.5, 1.0, 3.0, 10.0, 200.0)]
assert np.all(np.diff(slopes) > 0)
assert abs(slopes[0] - 1) < 1e-3
assert abs(slopes[-1] - 16 / 15) < 2e-3

needed_grain_ratio = rho_line / rho_bulk - wall_factor + 1
grain_alpha = brentq(lambda a: grain_ratio(a) - needed_grain_ratio, 0.001, 10)
grain_size = 25 * NM
reflection_odds = grain_alpha * grain_size / mean_free_path
reflection = reflection_odds / (1 + reflection_odds)
grain_slope = relative_slope(grain_ratio, grain_alpha)
combined_slope = wall_slope + grain_slope - 1

# Liner on the bottom and two sides, with temperature-independent resistivity
liner_thickness = 2 * NM
rho_liner = 200 * MICROOHM_CM
liner_area = (2 * height * liner_thickness
              + (width + 2 * liner_thickness) * liner_thickness)
conductance_ratio = (liner_area / rho_liner) / (area / rho_line)
liner_factor = (1 + conductance_ratio)**-2


def lined_resistance(delta):
    copper = area / (rho_line + bulk_slope * delta)
    return length / (copper + liner_area / rho_liner)


liner_difference = (lined_resistance(0.1) - lined_resistance(-0.1)) / 0.2
assert abs(liner_difference / resistance_slope - liner_factor) < 1e-5

# Expansion: free copper, or length held by silicon and sides free
copper_expansion, silicon_expansion, poisson = 17e-6, 2.6e-6, 0.34
held_transverse = (copper_expansion
                   + poisson * (copper_expansion - silicon_expansion))


def expansion_change(along, across):
    return (along - 2 * across) * rho_line / bulk_slope


def expansion_difference(along, across):
    def hot_resistance(delta):
        return ((rho_line + bulk_slope * delta) * length * (1 + along * delta)
                / (area * (1 + across * delta)**2))
    slope = (hot_resistance(0.1) - hot_resistance(-0.1)) / 0.2
    return slope / resistance_slope - 1


free_change = expansion_change(copper_expansion, copper_expansion)
held_change = expansion_change(silicon_expansion, held_transverse)
assert abs(free_change - expansion_difference(
    copper_expansion, copper_expansion)) < 1e-5
assert abs(held_change - expansion_difference(
    silicon_expansion, held_transverse)) < 1e-5

bulk_slope_change = shape_slope(400.0) / shape_slope(300.0) - 1

# Joule heating through oxide: cylinder of equal area above a cold plane
current = 10e-6
oxide_conductivity = 1.4
depth = 200 * NM
equivalent_radius = np.sqrt(area / np.pi)
shape_factor = 2 * np.pi / np.arccosh(depth / equivalent_radius)
temperature_rise = (current**2 * resistance
                    / (length * oxide_conductivity * shape_factor))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Line length", length / const.micro, "micrometre")
show("Given bulk resistivity slope", bulk_slope / MICROOHM_CM, "microohm cm/K")
show("Given resistance slope", resistance_slope, "ohm/K")
show("Inferred copper area", area / NM2, "nm^2")
show("Chosen resistance at 300 K", resistance, "ohm")
show("Rough bulk resistivity at 300 K", rho_bulk / MICROOHM_CM, "microohm cm")
show("Line resistivity", rho_line / MICROOHM_CM, "microohm cm")
show("Residual resistivity", rho_residual / MICROOHM_CM, "microohm cm")
show("False area from bulk resistivity", false_area / NM2, "nm^2")
show("Relative resistance slope, line", 100 * resistance_slope / resistance, "%/K")
show("Relative resistivity slope, bulk", 100 * bulk_slope / rho_bulk, "%/K")
show("Area recovered from integrated uniform line", uniform_area / NM2, "nm^2", 5)
show("Taper start area", taper_start / NM2, "nm^2")
show("Taper end area", taper_end / NM2, "nm^2")
show("Taper area inferred from heating", taper_inferred / NM2, "nm^2", 5)
show("Taper harmonic-mean area", taper_harmonic / NM2, "nm^2", 5)
show("Taper arithmetic-mean area", taper_mean / NM2, "nm^2", 5)
show("Assumed width for corrections", width / NM, "nm")
show("Assumed height for corrections", height / NM, "nm")
show("Free-electron bulk mean free path", mean_free_path / NM, "nm")
show("Wall-only resistivity / bulk", wall_factor)
show("Wall-only slope / bulk slope", wall_slope)
show("Random-path wall resistivity / bulk", random_factor)
show("Random-path wall slope / bulk slope", random_slope)
show("Assumed grain size", grain_size / NM, "nm")
show("Fitted grain parameter alpha", grain_alpha)
show("Fitted grain reflection probability", reflection)
show("Grain-only resistivity / bulk", needed_grain_ratio)
show("Grain-only slope / bulk slope", grain_slope)
show("Upper limit of grain-only slope / bulk slope", 16 / 15)
show("Combined slope / bulk slope, additive estimate", combined_slope)
show("Area from additive slope estimate, sign of shift not settled",
     area * combined_slope / NM2, "nm^2")
show("Rough liner thickness", liner_thickness / NM, "nm")
show("Rough liner resistivity", rho_liner / MICROOHM_CM, "microohm cm")
show("Liner area", liner_area / NM2, "nm^2")
show("Liner / copper conductance", conductance_ratio)
show("Slope change from liner", 100 * (liner_factor - 1), "%", 3)
show("Rough copper expansion coefficient", copper_expansion * 1e6, "ppm/K")
show("Rough silicon expansion coefficient", silicon_expansion * 1e6, "ppm/K")
show("Rough copper Poisson ratio", poisson)
show("Transverse expansion with length held", held_transverse * 1e6, "ppm/K")
show("Slope change from free expansion, residual resistivity fixed", 100 * free_change, "%", 3)
show("Slope change with length held by silicon, residual resistivity fixed", 100 * held_change, "%", 3)
show("Rough Debye temperature", debye_temperature, "K")
show("Fixed-volume Bloch-Grueneisen slope change from 300 K to 400 K", 100 * bulk_slope_change, "%", 3)
show("Measuring current", current / const.micro, "microampere")
show("Rough oxide thermal conductivity", oxide_conductivity, "W/(m K)")
show("Assumed line-centre height above cold plane", depth / NM, "nm")
show("Joule temperature rise", temperature_rise * 1000, "mK", 3)
print("success")
```

Printed output:

```
Line length: 1 micrometre
Given bulk resistivity slope: 0.0068 microohm cm/K
Given resistance slope: 0.068 ohm/K
Inferred copper area: 1000 nm^2
Chosen resistance at 300 K: 60 ohm
Rough bulk resistivity at 300 K: 1.7 microohm cm
Line resistivity: 6 microohm cm
Residual resistivity: 4.3 microohm cm
False area from bulk resistivity: 283.3 nm^2
Relative resistance slope, line: 0.1133 %/K
Relative resistivity slope, bulk: 0.4 %/K
Area recovered from integrated uniform line: 999.99 nm^2
Taper start area: 800 nm^2
Taper end area: 1250 nm^2
Taper area inferred from heating: 1008.3 nm^2
Taper harmonic-mean area: 1008.3 nm^2
Taper arithmetic-mean area: 1025 nm^2
Assumed width for corrections: 25 nm
Assumed height for corrections: 40 nm
Free-electron bulk mean free path: 38.67 nm
Wall-only resistivity / bulk: 2.182
Wall-only slope / bulk slope: 0.9559
Random-path wall resistivity / bulk: 2.185
Random-path wall slope / bulk slope: 0.9556
Assumed grain size: 25 nm
Fitted grain parameter alpha: 0.9777
Fitted grain reflection probability: 0.3873
Grain-only resistivity / bulk: 2.348
Grain-only slope / bulk slope: 1.03
Upper limit of grain-only slope / bulk slope: 1.067
Combined slope / bulk slope, additive estimate: 0.9858
Area from additive slope estimate, sign of shift not settled: 985.8 nm^2
Rough liner thickness: 2 nm
Rough liner resistivity: 200 microohm cm
Liner area: 218 nm^2
Liner / copper conductance: 0.00654
Slope change from liner: -1.3 %
Rough copper expansion coefficient: 17 ppm/K
Rough silicon expansion coefficient: 2.6 ppm/K
Rough copper Poisson ratio: 0.34
Transverse expansion with length held: 21.9 ppm/K
Slope change from free expansion, residual resistivity fixed: -1.5 %
Slope change with length held by silicon, residual resistivity fixed: -3.63 %
Rough Debye temperature: 320 K
Fixed-volume Bloch-Grueneisen slope change from 300 K to 400 K: -2.13 %
Measuring current: 10 microampere
Rough oxide thermal conductivity: 1.4 W/(m K)
Assumed line-centre height above cold plane: 200 nm
Joule temperature rise: 2.12 mK
success
```
